**Amplitude scan of a finite-displacement dynamical matrix**

The program treats a planar network of A atoms and bridging B atoms and measures the curvature $K$ of its alternating rotation mode from forces with random error $\sigma$ at displacement $h$. The expected law is $K(h)=K+ch^2$ plus noise of standard deviation $\sigma/(\sqrt2\,h)$, where $K=2\kappa$ and $\kappa$ is the transverse stiffness of an A–B bond. It asserts that the translation, transpose and space-group constraints form one orthogonal projector, and that its trace agrees with a character count of the free constants. It also asserts the $h^2$ coefficients, the noise laws and the standard error of the fit, using finite differences and random sampling. The compressed film is found unstable and the tensile film stable, while the near-critical film stays undecided until its atoms are displaced together along the mode. Further assertions cover the stable buckled structure, the $h^2$ sum-rule error of a three-body force, and a smooth grid ripple that imitates an instability. In the output, a negative wavenumber denotes an imaginary frequency.

## Program and output

```python
"""Finite-displacement dynamical matrix of a planar corner-sharing network.

Result under test: with independent force errors of standard deviation sigma,
the curvature of a mode found with displacement h is
    K(h) = K + c*h**2 + O(h**4) + noise,  noise deviation = sigma/(sqrt(2)*h),
for the symmetry-fixed rotation mode of the network. Its intercept K tells a
true soft mode from noise. Translation, transpose and space-group constraints
are imposed by one orthogonal projection.
Symbols: d = A-B distance, k_ab and k_bb = spring constants, kappa =
transverse stiffness of an A-B bond, K = mass_b * eigenvalue = 2*kappa.
Units: eV, angstrom, atomic mass unit. Negative wavenumber = imaginary mode.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

rng = np.random.default_rng(2024)
d, k_ab, k_bb = 1.6, 20.0, 4.0
mass_a, mass_b = 30.0, 15.0
sigma = 5.0e-4
box = 4 * d
rest_bb = np.sqrt(2) * d

# ---------- network: 2 x 2 cells, each with one A and two B atoms ----------
positions, masses, pattern = [], [], []
for nx in range(2):
    for ny in range(2):
        corner = np.array([2 * d * nx, 2 * d * ny])
        sign = (-1) ** (nx + ny)
        positions += [corner, corner + [d, 0], corner + [0, d]]
        masses += [mass_a, mass_b, mass_b]
        pattern += [[0, 0], [0, sign], [-sign, 0]]
positions = np.array(positions)
pattern = np.array(pattern, float)
n_atoms = len(positions)
n_dof = 2 * n_atoms
n_b = 8
inv_root_mass = 1 / np.sqrt(np.repeat(masses, 2))
unit_pattern = pattern.ravel() / np.sqrt(n_b)


def site(point):
    diff = (positions - point + box / 2) % box - box / 2
    dist = np.linalg.norm(diff, axis=1)
    assert dist.min() < 1e-8
    return int(np.argmin(dist))


first, second, bond_vec, bond_k = [], [], [], []
arms = d * np.array([[1, 0], [0, 1], [-1, 0], [0, -1]])
for a_index in range(0, n_atoms, 3):
    center = positions[a_index]
    for n in range(4):
        p, q = arms[n], arms[(n + 1) % 4]
        first += [a_index, site(center + p)]
        second += [site(center + p), site(center + q)]
        bond_vec += [p, q - p]
        bond_k += [k_ab, k_bb]
first, second = np.array(first), np.array(second)
bond_vec, bond_k = np.array(bond_vec), np.array(bond_k)


def rest_lengths(kappa):
    return np.where(bond_k == k_ab, d * (1 - kappa / k_ab), rest_bb)


def energy_forces(u, rest):
    vec = bond_vec + u[second] - u[first]
    length = np.linalg.norm(vec, axis=1)
    pull = (bond_k * (length - rest) / length)[:, None] * vec
    force = np.zeros((n_atoms, 2))
    np.add.at(force, first, pull)
    np.add.at(force, second, -pull)
    return 0.5 * np.sum(bond_k * (length - rest) ** 2), force


def spring_hessian(u, rest):
    hess = np.zeros((n_atoms, 2, n_atoms, 2))
    for i, j, v, k, r0 in zip(first, second, bond_vec, bond_k, rest):
        v = v + u[j] - u[i]
        r = np.linalg.norm(v)
        nn = np.outer(v, v) / r**2
        block = k * nn + k * (1 - r0 / r) * (np.eye(2) - nn)
        hess[i, :, i] += block
        hess[j, :, j] += block
        hess[i, :, j] -= block
        hess[j, :, i] -= block
    return hess.reshape(n_dof, n_dof)


def finite_matrix(force_function, h, size=n_dof):
    phi = np.zeros((size, size))
    for j in range(size):
        step = np.zeros(size)
        step[j] = h
        plus = force_function(step.reshape(-1, 2)).ravel()
        minus = force_function(-step.reshape(-1, 2)).ravel()
        phi[:, j] = -(plus - minus) / (2 * h)
    return phi


def clean_forces(kappa):
    rest = rest_lengths(kappa)
    return lambda u: energy_forces(u, rest)[1]


def noisy_forces(kappa):
    exact = clean_forces(kappa)
    return lambda u: exact(u) + rng.normal(0, sigma, (n_atoms, 2))


def curvature(phi):
    return unit_pattern @ phi @ unit_pattern


def dynamical(phi):
    return inv_root_mass[:, None] * phi * inv_root_mass


def wavenumber(k_value):
    lam = k_value / mass_b * const.e / 1e-20 / const.atomic_mass
    return np.sign(lam) * np.sqrt(abs(lam)) / (2 * np.pi * const.c * 100)


# ---------- forces and Hessian against energy and force differences ----------
trial = rng.normal(0, 0.05, (n_atoms, 2))
rest_test = rest_lengths(-0.04)
numeric = np.zeros(n_dof)
for j in range(n_dof):
    step = np.zeros(n_dof)
    step[j] = 1e-5
    step = step.reshape(-1, 2)
    numeric[j] = -(energy_forces(trial + step, rest_test)[0]
                   - energy_forces(trial - step, rest_test)[0]) / 2e-5
assert np.allclose(numeric, energy_forces(trial, rest_test)[1].ravel(),
                   atol=1e-7)
zero = np.zeros((n_atoms, 2))
assert np.abs(energy_forces(zero, rest_test)[1]).max() < 1e-12
hess = spring_hessian(zero, rest_test)
errors = [np.abs(finite_matrix(clean_forces(-0.04), h) - hess).max()
          for h in (0.02, 0.01)]
assert abs(errors[0] / errors[1] - 4) < 0.05

# ---------- constraints as one orthogonal projector ----------
shift = np.tile(np.eye(2), (n_atoms, 1)) / np.sqrt(n_atoms)
no_shift = np.eye(n_dof) - shift @ shift.T
operations = []
for swap in (False, True):
    for sx in (1, -1):
        for sy in (1, -1):
            rot = np.diag([sx, sy]).astype(float)
            rot = rot[::-1] if swap else rot
            for nx in range(2):
                for ny in range(2):
                    op = np.zeros((n_atoms, 2, n_atoms, 2))
                    for i in range(n_atoms):
                        image = rot @ positions[i] + [2*d*nx, 2*d*ny]
                        op[site(image), :, i] = rot
                    operations.append(op.reshape(n_dof, n_dof))


def impose_constraints(x):
    x = no_shift @ x @ no_shift
    x = (x + np.swapaxes(x, -1, -2)) / 2
    return sum(op @ x @ op.T for op in operations) / len(operations)


n_entries = n_dof**2
projector = impose_constraints(
    np.eye(n_entries).reshape(n_entries, n_dof, n_dof)
).reshape(n_entries, n_entries)
assert np.allclose(projector, projector.T, atol=1e-12)
assert np.allclose(projector @ projector, projector, atol=1e-12)
n_free = np.trace(projector)
n_character = np.mean([(np.trace(no_shift @ op)**2
                        + np.trace(no_shift @ op @ op)) / 2
                       for op in operations])
assert abs(n_free - n_character) < 1e-8
for h in (0.02, 0.08):
    phi = finite_matrix(clean_forces(-0.04), h)
    assert np.allclose(impose_constraints(phi), phi, atol=1e-9)

# ---------- many-body forces: finite h itself breaks a sum rule ----------
trimer = np.array([[0.0, 0.0], [1.0, 0.1], [-0.3, 1.2]])


def cosine_and_gradient(x):
    a, b = x[1] - x[0], x[2] - x[0]
    la, lb = np.linalg.norm(a), np.linalg.norm(b)
    cosine = a @ b / (la * lb)
    ga = b / (la * lb) - cosine * a / la**2
    gb = a / (la * lb) - cosine * b / lb**2
    return cosine, np.array([-ga - gb, ga, gb])


cosine_rest = cosine_and_gradient(trimer)[0]


def angle_forces(u):
    cosine, gradient = cosine_and_gradient(trimer + u)
    return -5.0 * (cosine - cosine_rest) * gradient


row_drift, asymmetry = [], []
for h in (0.02, 0.01):
    phi = finite_matrix(angle_forces, h, 6)
    t3 = np.tile(np.eye(2), (3, 1))
    assert np.abs(t3.T @ phi).max() < 1e-10
    row_drift.append(np.abs(phi @ t3).max())
    asymmetry.append(np.abs(phi - phi.T).max())
assert row_drift[1] > 1e-6 and asymmetry[1] > 1e-6
assert abs(row_drift[0] / row_drift[1] - 4) < 0.1
assert abs(asymmetry[0] / asymmetry[1] - 4) < 0.1

# ---------- true soft mode and its amplitude dependence ----------
films = {"compressed": -0.04, "tensile": 0.04, "near-critical": 0.004}
next_mode = {}
for name, kappa in films.items():
    h0 = spring_hessian(zero, rest_lengths(kappa))
    values = np.linalg.eigvalsh(dynamical(h0))
    values = np.delete(values, np.argsort(np.abs(values))[:2])
    assert abs(values[0] * mass_b - 2 * kappa) < 1e-10
    assert values[1] > 0
    next_mode[name] = values[1] * mass_b


def cartesian_coefficient(kappa):
    return (k_ab - kappa - k_bb / 2) / d**2


def collective_coefficient(kappa):
    return (k_ab - kappa + 2 * k_bb) / d**2


def collective_curvature(force_function, u):
    diff = force_function(u * pattern) - force_function(-u * pattern)
    return -np.sum(pattern * diff) / (2 * u * n_b)


for kappa in films.values():
    small = 0.005
    slope = (curvature(finite_matrix(clean_forces(kappa), small))
             - 2 * kappa) / small**2
    assert abs(slope / cartesian_coefficient(kappa) - 1) < 1e-3
    slope = (collective_curvature(clean_forces(kappa), small)
             - 2 * kappa) / small**2
    assert abs(slope / collective_coefficient(kappa) - 1) < 1e-3


def exact_scan(kappa, h):
    return curvature(finite_matrix(clean_forces(kappa), h))


h_hidden = brentq(lambda h: exact_scan(-0.04, h), 0.05, 0.2)
k_large = exact_scan(-0.04, 0.12)
assert k_large > 0

# ---------- noise law and false instabilities, by sampling ----------
h_small, n_draws = 0.0025, 3000
noise = (rng.normal(0, sigma, (n_draws, n_dof, n_dof))
         - rng.normal(0, sigma, (n_draws, n_dof, n_dof))) / (2 * h_small)
cleaned_noise = (noise.reshape(n_draws, -1) @ projector).reshape(noise.shape)
raw_q = np.einsum('i,nij,j->n', unit_pattern, noise, unit_pattern)
clean_q = np.einsum('i,nij,j->n', unit_pattern, cleaned_noise, unit_pattern)
assert np.allclose(raw_q, clean_q, atol=1e-10)
sd_small = sigma / (np.sqrt(2) * h_small)
assert abs(raw_q.std() / sd_small - 1) < 4 / np.sqrt(2 * n_draws)
base = finite_matrix(clean_forces(0.04), h_small)
raw_sym = base + (noise + np.swapaxes(noise, 1, 2)) / 2
raw_bad = np.mean(np.linalg.eigvalsh(dynamical(raw_sym))[:, 0] < -1e-9)
clean_all = dynamical(base + cleaned_noise)
clean_bad = np.mean(np.linalg.eigvalsh(clean_all)[:, 0] < -1e-9)
predicted_bad = norm.cdf(-curvature(base) / sd_small)
assert abs(clean_bad - predicted_bad) < 4 * np.sqrt(
    predicted_bad * (1 - predicted_bad) / n_draws)
assert raw_bad > clean_bad
residual = clean_all @ unit_pattern - np.outer(
    (curvature(base) + clean_q) / mass_b, unit_pattern)
assert np.abs(residual).max() < 1e-10

# ---------- best single amplitude ----------
s_noise = sigma / np.sqrt(2)
h_best = (s_noise**2 / (2 * cartesian_coefficient(-0.04)**2)) ** (1 / 6)
search = minimize_scalar(
    lambda h: (exact_scan(-0.04, h) + 0.08)**2 + (s_noise / h)**2,
    bounds=(0.01, 0.08), method='bounded', options={'xatol': 1e-6})
assert abs(search.x / h_best - 1) < 0.02


# ---------- amplitude scan and weighted fit ----------
def fit(h, k_values, s):
    design = np.column_stack([np.ones_like(h), h**2])
    weight = h**2 / s**2
    cov = np.linalg.inv(design.T @ (weight[:, None] * design))
    coef = cov @ (design.T @ (weight * k_values))
    chi2 = np.sum(weight * (k_values - design @ coef)**2)
    return coef[0], coef[1], np.sqrt(cov[0, 0]), chi2


amplitudes = np.array([0.0025, 0.005, 0.01, 0.02, 0.04, 0.06, 0.08])
results = {}
for name, kappa in films.items():
    scan, variances = [], []
    for h in amplitudes:
        raw = finite_matrix(noisy_forces(kappa), h)
        fixed = impose_constraints(raw)
        scan.append(curvature(fixed))
        variances.append(2 * h**2 * np.sum((raw - fixed)**2)
                         / (n_entries - n_free))
    sigma_est = np.sqrt(np.mean(variances))
    assert abs(sigma_est / sigma - 1) < 0.06
    results[name] = (np.array(scan), sigma_est,
                     fit(amplitudes, np.array(scan), sigma_est / np.sqrt(2)))
assert results["compressed"][2][0] / results["compressed"][2][2] < -3
assert results["tensile"][2][0] / results["tensile"][2][2] > 3

sampled = np.zeros((n_draws, len(amplitudes)))
for n, h in enumerate(amplitudes):
    draw = rng.normal(0, s_noise / h, (n_draws, n_dof, n_dof))
    sampled[:, n] = exact_scan(-0.04, h) + np.einsum(
        'i,nij,j->n', unit_pattern, draw, unit_pattern)
intercepts = np.array([fit(amplitudes, row, s_noise)[0] for row in sampled])
se_known = fit(amplitudes, sampled[0], s_noise)[2]
assert abs(intercepts.std() / se_known - 1) < 4 / np.sqrt(2 * n_draws)
assert abs(intercepts.mean() + 0.08) < 4*se_known/np.sqrt(n_draws) + 3e-4

# ---------- collective displacement along the mode ----------
u_test = 0.02
noise_only = lambda u: rng.normal(0, sigma, (n_atoms, 2))
draws = np.array([collective_curvature(noise_only, u_test)
                  for _ in range(n_draws)])
sd_collective = sigma / (np.sqrt(2 * n_b) * u_test)
assert abs(draws.std() / sd_collective - 1) < 4 / np.sqrt(2 * n_draws)
u_scan = np.linspace(0.01, 0.08, 56)
k_scan = np.array([collective_curvature(noisy_forces(0.004), u)
                   for u in u_scan])
collective = fit(u_scan, k_scan,
                 results["near-critical"][1] / np.sqrt(2 * n_b))
assert collective[0] / collective[2] > 3

# ---------- the true instability leads to a stable buckled network ----------
r_ab = d * (1 + 0.04 / k_ab)
rho = (k_ab * r_ab + 2 * k_bb * d) / (k_ab + 2 * k_bb)
u_star = np.sqrt(rho**2 - d**2)
well = minimize_scalar(lambda u: energy_forces(u * pattern, rest_test)[0],
                       bounds=(0.01, 0.2), method='bounded',
                       options={'xatol': 1e-8})
assert abs(well.x - u_star) < 1e-5
assert np.abs(energy_forces(u_star * pattern, rest_test)[1]).max() < 1e-10
depth = (energy_forces(zero, rest_test)[0] - well.fun) / n_b
assert depth > 0
buckled = np.linalg.eigvalsh(
    dynamical(spring_hessian(u_star * pattern, rest_test)))
assert np.abs(buckled[:2]).max() < 1e-10 and buckled[2] > 1e-4

# ---------- smooth grid ripple: a false plateau ----------
grid, ripple = 0.2, 3.0e-3


def ripple_forces(offset):
    exact = clean_forces(0.04)
    return lambda u: exact(u) + ripple * np.sin(
        2 * np.pi * (positions + u + offset) / grid)


ripple_rows = []
for h in (0.005, 0.01):
    phi = finite_matrix(ripple_forces(0), h)
    apparent = curvature(impose_constraints(phi))
    drift = shift[:, 0] @ phi @ shift[:, 0]
    shifted = finite_matrix(ripple_forces(grid / 2), h)
    averaged = curvature(impose_constraints((phi + shifted) / 2))
    assert apparent < 0
    assert abs(drift + 2*np.pi*ripple/grid * np.sinc(2*h/grid)) < 1e-9
    assert abs(averaged - exact_scan(0.04, h)) < 1e-9
    ripple_rows.append((h, apparent, drift, averaged))

# ---------- output ----------
print(f"A-B distance {d} A; k_ab {k_ab}, k_bb {k_bb} eV/A^2")
print(f"masses A {mass_a}, B {mass_b} u; force noise {sigma:.1e} eV/A")
print(f"atoms {n_atoms}, coordinates {n_dof}, operations {len(operations)}")
print(f"matrix entries {n_entries}, free constants {n_free:.0f}")
print(f"three-body row-sum error, h=0.02, 0.01 A: {row_drift[0]:.3e},"
      f" {row_drift[1]:.3e} eV/A^2")
print("scan amplitudes (A):", *amplitudes)
print("noise deviation of K (eV/A^2):",
      *[f"{s_noise / h:.4f}" for h in amplitudes])
for name, kappa in films.items():
    scan, sigma_est, (k0, c, se, chi2) = results[name]
    z = k0 / se
    verdict = "unstable" if z < -3 else "stable" if z > 3 else "undecided"
    print(f"{name}: kappa {kappa} eV/A^2, A-B rest length"
          f" {d*(1-kappa/k_ab):.5f} A")
    print(f"  true K {2*kappa:.4f} eV/A^2, {wavenumber(2*kappa):.2f} cm^-1;"
          f" next mode K {next_mode[name]:.3f} eV/A^2")
    print("  scanned K (eV/A^2):", *[f"{k:.4f}" for k in scan])
    print(f"  noise estimated from removed part {sigma_est:.3e} eV/A")
    print(f"  fit K {k0:.4f} +/- {se:.4f} eV/A^2, {wavenumber(k0):.2f} cm^-1")
    print(f"  fit c {c:.2f}, formula {cartesian_coefficient(kappa):.2f}"
          f" eV/A^4; chi2 {chi2:.2f} (5 dof)")
    print(f"  z {z:.2f}: {verdict}")
print(f"smallest |K| at 3 standard errors {3*se_known:.4f} eV/A^2,"
      f" {wavenumber(3*se_known):.1f} cm^-1")
print(f"best single amplitude, compressed: formula {h_best:.4f},"
      f" numerical {search.x:.4f} A")
print(f"compressed K changes sign at h {h_hidden:.4f} A;"
      f" K at h=0.12 A {k_large:.4f} eV/A^2")
print(f"tensile film, h {h_small} A: false instability in raw matrix"
      f" {100*raw_bad:.1f} %")
print(f"  after constraints {100*clean_bad:.1f} %,"
      f" predicted {100*predicted_bad:.1f} %")
print(f"near-critical collective scan: {len(u_scan)} amplitudes"
      f" {u_scan[0]:.2f} to {u_scan[-1]:.2f} A")
print(f"  force calls {2*len(u_scan)}, Cartesian scan (one third enter K)"
      f" {2*n_dof*len(amplitudes)}")
print(f"  K {collective[0]:.4f} +/- {collective[2]:.4f} eV/A^2,"
      f" {wavenumber(collective[0]):.2f} cm^-1,"
      f" z {collective[0]/collective[2]:.2f}")
print(f"  fit c {collective[1]:.2f}, formula"
      f" {collective_coefficient(0.004):.2f} eV/A^4")
print(f"buckled bond length {rho:.5f} A, B displacement {u_star:.4f} A,"
      f" depth {1000*depth:.4f} meV per B")
print(f"lowest buckled mode {wavenumber(buckled[2]*mass_b):.2f} cm^-1")
print(f"grid ripple on tensile film: period {grid} A,"
      f" force {ripple:.1e} eV/A")
for h, apparent, drift, averaged in ripple_rows:
    print(f"  h {h} A: K {apparent:.4f}, net-force drift {drift:.4f},"
          f" shifted-grid K {averaged:.4f} eV/A^2")
print("ALL CHECKS PASSED")
```

Output:

```
A-B distance 1.6 A; k_ab 20.0, k_bb 4.0 eV/A^2
masses A 30.0, B 15.0 u; force noise 5.0e-04 eV/A
atoms 12, coordinates 24, operations 32
matrix entries 576, free constants 16
three-body row-sum error, h=0.02, 0.01 A: 1.362e-03, 3.407e-04 eV/A^2
scan amplitudes (A): 0.0025 0.005 0.01 0.02 0.04 0.06 0.08
noise deviation of K (eV/A^2): 0.1414 0.0707 0.0354 0.0177 0.0088 0.0059 0.0044
compressed: kappa -0.04 eV/A^2, A-B rest length 1.60320 A
  true K -0.0800 eV/A^2, -38.08 cm^-1; next mode K 2.412 eV/A^2
  scanned K (eV/A^2): -0.0122 -0.1185 -0.0776 -0.0306 -0.0797 -0.0525 -0.0330
  noise estimated from removed part 4.948e-04 eV/A
  fit K -0.0773 +/- 0.0081 eV/A^2, -37.42 cm^-1
  fit c 6.82, formula 7.05 eV/A^4; chi2 9.21 (5 dof)
  z -9.57: unstable
tensile: kappa 0.04 eV/A^2, A-B rest length 1.59680 A
  true K 0.0800 eV/A^2, 38.08 cm^-1; next mode K 2.469 eV/A^2
  scanned K (eV/A^2): -0.0309 0.2211 0.0357 0.0771 0.0950 0.1185 0.1238
  noise estimated from removed part 5.018e-04 eV/A
  fit K 0.0898 +/- 0.0082 eV/A^2, 40.35 cm^-1
  fit c 5.67, formula 7.02 eV/A^4; chi2 9.67 (5 dof)
  z 10.96: stable
near-critical: kappa 0.004 eV/A^2, A-B rest length 1.59968 A
  true K 0.0080 eV/A^2, 12.04 cm^-1; next mode K 2.443 eV/A^2
  scanned K (eV/A^2): 0.0038 0.0581 0.0433 0.0134 0.0135 0.0296 0.0434
  noise estimated from removed part 4.952e-04 eV/A
  fit K 0.0102 +/- 0.0081 eV/A^2, 13.59 cm^-1
  fit c 5.18, formula 7.03 eV/A^4; chi2 1.68 (5 dof)
  z 1.26: undecided
smallest |K| at 3 standard errors 0.0245 eV/A^2, 21.1 cm^-1
best single amplitude, compressed: formula 0.0329, numerical 0.0329 A
compressed K changes sign at h 0.1067 A; K at h=0.12 A 0.0211 eV/A^2
tensile film, h 0.0025 A: false instability in raw matrix 97.0 %
  after constraints 29.1 %, predicted 28.6 %
near-critical collective scan: 56 amplitudes 0.01 to 0.08 A
  force calls 112, Cartesian scan (one third enter K) 336
  K 0.0073 +/- 0.0008 eV/A^2, 11.52 cm^-1, z 8.73
  fit c 11.08, formula 10.94 eV/A^4
buckled bond length 1.60229 A, B displacement 0.0856 A, depth 0.1463 meV per B
lowest buckled mode 53.80 cm^-1
grid ripple on tensile film: period 0.2 A, force 3.0e-03 eV/A
  h 0.005 A: K -0.0137, net-force drift -0.0939, shifted-grid K 0.0802 eV/A^2
  h 0.01 A: K -0.0120, net-force drift -0.0927, shifted-grid K 0.0807 eV/A^2
ALL CHECKS PASSED
```
